# Avrami exponent one: needles or a shrinking amorphous sphere?: test program

```python
# RESULT UNDER TEST
# An amorphous sphere (radius R) crystallizing inward from its whole surface at
# speed v has X = 1-(1-v t/R)^3.  Its local Avrami exponent
#     n = d ln(-ln(1-X)) / d ln t
# tends to 1 at early time, although no needle is present.
# SYMBOLS: X crystallized fraction, tau = v t/R, depth = v t,
# seed density = surface nuclei per area.  The worked example is in
# SI units, except its surface-seed lengths (nm); the simulations use unit sizes.
# Material parameters are rough assumed values for a phase-change memory mark.
# Results with heating or a cold rim depend strongly on the 0.5 eV barrier.
import numpy as np
import sympy as sp
from scipy.constants import k as kB, e as charge
from scipy.integrate import quad, cumulative_trapezoid
from scipy.optimize import minimize_scalar
from scipy.spatial import cKDTree
from scipy.spatial.distance import cdist

rng = np.random.default_rng(12)
nm, ns = 1e-9, 1e-9


def sphere_fraction(tau):
    return 1 - (1 - tau)**3


def sphere_exponent(tau):
    return tau / ((1 - tau) * (-np.log1p(-tau)))


def random_directions(count):
    d = rng.normal(size=(count, 3))
    return d / np.linalg.norm(d, axis=1)[:, None]


def ball_points(count):
    # equal-volume radial strata, random directions, unit ball
    radii = ((np.arange(count) + 0.5) / count)**(1 / 3)
    return radii[:, None] * random_directions(count)


# --- Full surface: nearest distance to a densely seeded unit sphere ---
seed_count = 20000
i = np.arange(seed_count)
z = 1 - (2 * i + 1) / seed_count
phi = i * np.pi * (3 - np.sqrt(5))
rho = np.sqrt(1 - z * z)
seeds = np.column_stack([rho * np.cos(phi), rho * np.sin(phi), z])
distance, _ = cKDTree(seeds).query(ball_points(10000),
                                   distance_upper_bound=0.55)
front_taus = np.array([0.1, 0.2, 0.5])
front_X = np.array([np.mean(distance <= q) for q in front_taus])
# tolerance covers seed spacing and the finite number of sample points
assert np.max(np.abs(front_X - sphere_fraction(front_taus))) < 0.005
log_term = -np.log(1 - front_X)
front_n = np.log(log_term[1] / log_term[0]) / np.log(2)
mean_n = quad(lambda q: sphere_exponent(q) / q, 0.1, 0.2)[0] / np.log(2)
assert abs(front_n - mean_n) < 0.02

# --- Series of the local exponent from its definition ---
s = sp.symbols('s', positive=True)
X_symbolic = sp.expand(1 - (1 - s)**3)
L_series = sp.series(-sp.log(1 - X_symbolic), s, 0, 5).removeO()
n_series = sp.series(sp.cancel(s * sp.diff(L_series, s) / L_series),
                     s, 0, 3).removeO()
assert sp.expand(n_series - (1 + s / 2 + sp.Rational(5, 12) * s**2)) == 0
for q in (0.01, 0.3, 0.8):
    h = 1e-4
    up, down = [np.log(-np.log(1 - sphere_fraction(q * np.exp(a))))
                for a in (h, -h)]
    assert abs((up - down) / (2 * h) - sphere_exponent(q)) < 1e-5


# --- Random surface seeds: cap-area formula against simulation ---
def seeded_fraction(depth, radius, density):
    def shell(r):
        cap = np.pi * radius * (depth**2 - (radius - r)**2) / r
        return 3 * r * r / radius**3 * -np.expm1(-density * cap)
    return quad(shell, radius - depth, radius, epsabs=0,
                epsrel=1e-9, limit=200)[0]


def seeded_exponent(depth, radius, density):
    h = 0.01
    up, down = [np.log(-np.log1p(-seeded_fraction(depth * np.exp(a),
                radius, density))) for a in (h, -h)]
    return (up - down) / (2 * h)


mean_seeds, runs = 50, 400
depths = np.array([0.1, 0.3, 0.6])
samples = np.zeros((runs, 3))
for run in range(runs):
    few_seeds = random_directions(rng.poisson(mean_seeds))
    nearest = cdist(ball_points(500), few_seeds).min(axis=1)
    samples[run] = [np.mean(nearest <= d) for d in depths]
for j, d in enumerate(depths):
    error = samples[:, j].std(ddof=1) / np.sqrt(runs)
    mean = samples[:, j].mean()
    assert error < 0.05 * mean
    assert abs(mean - seeded_fraction(d, 1, mean_seeds / (4 * np.pi))) \
        < 4 * error
small = 1e-3
assert abs(seeded_fraction(small, 1, 4) / (2 * np.pi * 4 * small**3) - 1) \
    < 0.01
assert abs(seeded_exponent(small, 1, 4) - 3) < 0.01
assert abs(seeded_exponent(0.1, 1, 1e5) - sphere_exponent(0.1)) < 0.01

# --- Parallel needles in a periodic unit box ---
mean_needles, area, tip_speed = 300, 1 / 150, 0.25
half_width = np.sqrt(area) / 2
times = np.array([0.5, 1.0])
needle_n = []
for steady_nucleation in (False, True):
    covered = np.zeros((runs, 2))
    for run in range(runs):
        count = rng.poisson(mean_needles)
        nuclei, points = rng.random((count, 3)), rng.random((300, 3))
        birth = rng.random(count) if steady_nucleation else np.zeros(count)
        gap = [np.abs(points[:, None, a] - nuclei[None, :, a])
               for a in range(3)]
        gap = [np.minimum(g, 1 - g) for g in gap]
        hit = (gap[1] < half_width) & (gap[2] < half_width)
        arrival = np.where(hit, birth + gap[0] / tip_speed, np.inf)
        first = arrival.min(axis=1)
        covered[run] = [np.mean(first <= t) for t in times]
    mean = covered.mean(axis=0)
    error = covered.std(axis=0, ddof=1) / np.sqrt(runs)
    if steady_nucleation:
        extended = mean_needles * area * tip_speed * times**2
    else:
        extended = 2 * mean_needles * area * tip_speed * times
    assert np.all(np.abs(mean - (1 - np.exp(-extended))) < 4 * error)
    logs = -np.log(1 - mean)
    needle_n.append(np.log(logs[1] / logs[0]) / np.log(2))
assert abs(needle_n[0] - 1) < 0.1 and abs(needle_n[1] - 2) < 0.1

# --- Worked example ---
R, v0, T0 = 20 * nm, 0.5, 700.0
end_time = R / v0
half_tau = 1 - 0.5**(1 / 3)
half_time = half_tau * end_time
swept = quad(lambda t: 4 * np.pi * (R - v0 * t)**2 * v0, 0, half_time,
             epsabs=0)[0]
volume = 4 * np.pi * R**3 / 3
assert abs(swept / volume - 0.5) < 1e-9
layer = 0.3 * nm
difference = minimize_scalar(
    lambda q: -(sphere_fraction(q) - (1 - np.exp(-3 * q))),
    bounds=(0.01, 0.99), method='bounded')


def fitted_exponent(t, X):
    # equally spaced times between X = 0.05 and X = 0.50
    grid = np.linspace(np.interp(0.05, X, t), np.interp(0.5, X, t), 40)
    values = np.interp(grid, t, X)
    return np.polyfit(np.log(grid), np.log(-np.log(1 - values)), 1)[0]


depth_grid = np.concatenate([[0], np.geomspace(1e-5, 0.9999, 6000)]) * R
X_grid = sphere_fraction(depth_grid / R)
ideal_fit = fitted_exponent(depth_grid / v0, X_grid)
assert 1 < ideal_fit < sphere_exponent(half_tau)

# --- Neglected effects: rough material parameters ---
T_melt, latent, sigma = 900.0, 7e8, 0.06
atom_volume, barrier = 3e-29, 0.5 * charge
conductivity, heat_capacity = 0.5, 1.3e6
rim_cooling, young, poisson_ratio, misfit = 30.0, 30e9, 0.25, 0.02
strain_energy = young / (1 - poisson_ratio) * misfit**2
drive0 = latent * (T_melt - T0) / T_melt
prefactor = v0 / (np.exp(-barrier / (kB * T0))
                  * -np.expm1(-atom_volume * drive0 / (kB * T0)))


def front_speed(r, curve=0, heat=0, cool=0, strain=0):
    speed = np.full_like(r, v0)
    for _ in range(80):
        old = speed
        T = (T0 - cool * rim_cooling * (r / R)**2
             + heat * old * latent * r / conductivity)
        drive = (latent * (T_melt - T) / T_melt + curve * 2 * sigma / r
                 - strain * strain_energy)
        speed = (prefactor * np.exp(-barrier / (kB * T))
                 * -np.expm1(-atom_volume * drive / (kB * T)))
    assert np.max(np.abs(speed / old - 1)) < 1e-9
    return speed


# curvature term from the free energy of an amorphous core
def core_energy(r):
    return 4 * np.pi / 3 * r**3 * drive0 + 4 * np.pi * r * r * sigma


step = 1e-4 * R
slope = (core_energy(R + step) - core_energy(R - step)) / (2 * step)
assert abs(slope / (4 * np.pi * R * R) / (drive0 + 2 * sigma / R) - 1) < 1e-6
# steady warming from the conducted heat flux; x = R/distance
warming = v0 * latent * R / conductivity
flux_integral = quad(lambda x: v0 * latent * x * x / conductivity
                     * R / x**2, 0, 1)[0]
assert abs(flux_integral / warming - 1) < 1e-9

cases = {'curvature': dict(curve=1), 'steady latent heating': dict(heat=1),
         'cold rim': dict(cool=1), 'misfit strain': dict(strain=1),
         'all four, steady heating': dict(curve=1, heat=1, cool=1, strain=1)}
case_results = {}
for name, switches in cases.items():
    speed = front_speed(R - depth_grid, **switches)
    t = cumulative_trapezoid(1 / speed, depth_grid, initial=0)
    a, b = np.searchsorted(depth_grid, [1e-4 * R, 1e-3 * R])
    early = (np.log(np.log1p(-X_grid[b]) / np.log1p(-X_grid[a]))
             / np.log(t[b] / t[a]))
    assert abs(early - 1) < 0.01
    case_results[name] = (speed[0] / v0, t[-1] / ns,
                          fitted_exponent(t, X_grid), early)

bulk_rate = 1e29
bulk_nuclei = bulk_rate * volume * R / (4 * v0)
direct = quad(lambda q: bulk_rate * volume * (1 - q)**3 * end_time, 0, 1)[0]
assert abs(direct / bulk_nuclei - 1) < 1e-9

# --- Output ---
print(f"radius {R/nm:.1f} nm; speed {v0*ns/nm:.2f} nm/ns; T {T0:.0f} K")
print(f"initial slope 3v/R = {3*v0/R*ns:.4f} per ns")
print(f"half time {half_time/ns:.3f} ns; end time {end_time/ns:.2f} ns")
print(f"half time for radius {R/2/nm:.0f} nm: {half_time/2/ns:.3f} ns")
for q in (0.05, 0.1, half_tau, 0.5, 0.9):
    print(f"t {q*end_time/ns:.2f} ns: X {sphere_fraction(q):.4f}, "
          f"linear {3*q:.4f}, n {sphere_exponent(q):.4f}")
print(f"fitted n, X from 0.05 to 0.50: {ideal_fit:.4f}")
print(f"atomic layer {layer/nm:.1f} nm: t {layer/v0/ns:.2f} ns, "
      f"X {sphere_fraction(layer/R):.4f}")
for q, value in zip(front_taus, front_X):
    print(f"simulated front, vt/R {q:.1f}: X {value:.4f}, "
          f"formula {sphere_fraction(q):.4f}")
print(f"simulated front n, vt/R 0.1 to 0.2: {front_n:.3f}; "
      f"formula {mean_n:.3f}")
print(f"simulated needles, all nuclei at start: n {needle_n[0]:.3f}")
print(f"simulated needles, steady nucleation: n {needle_n[1]:.3f}")
print(f"largest X(sphere)-X(needles), equal slopes: {-difference.fun:.4f} "
      f"at {difference.x*end_time/ns:.2f} ns")
for density in (0.01, 1.0):
    length = 1 / np.sqrt(np.pi * density)
    print(f"surface seeds {density:.2f} per nm2: "
          f"crossover depth {length:.2f} nm")
    for depth in (0.5, 2.0, 5.0):
        print(f"  depth {depth:.1f} nm: "
              f"n {seeded_exponent(depth, R/nm, density):.3f}")
print(f"melting T {T_melt:.0f} K; latent heat {latent:.1e} J/m3")
print(f"interface energy {sigma:.2f} J/m2; barrier {barrier/charge:.2f} eV")
print(f"atomic volume {atom_volume/nm**3:.3f} nm3; "
      f"conductivity {conductivity:.2f} W/(m K)")
print(f"heat capacity {heat_capacity:.1e} J/(m3 K)")
print(f"driving energy {drive0:.3e} J/m3; curvature term at rim "
      f"{2*sigma/R:.2e} J/m3")
print(f"Young modulus {young/1e9:.0f} GPa; Poisson ratio "
      f"{poisson_ratio:.2f}; misfit {misfit:.3f}")
print(f"strain energy {strain_energy:.2e} J/m3")
print(f"steady warming at rim, speed v: {warming:.1f} K; diffusion time "
      f"{R*R*heat_capacity/conductivity/ns:.2f} ns")
print(f"rim colder than centre by {rim_cooling:.0f} K")
for name, (ratio, finish, fit, early) in case_results.items():
    print(f"{name}: rim speed/v {ratio:.3f}, end {finish:.2f} ns, "
          f"fit n {fit:.3f}, early n {early:.4f}")
print(f"bulk nucleation {bulk_rate:.0e} per m3 s: "
      f"{bulk_nuclei:.4f} nuclei expected")
print(f"bulk rate giving one nucleus: {bulk_rate/bulk_nuclei:.2e} per m3 s")
print("every check passed")
```

Output:

```
radius 20.0 nm; speed 0.50 nm/ns; T 700 K
initial slope 3v/R = 0.0750 per ns
half time 8.252 ns; end time 40.00 ns
half time for radius 10 nm: 4.126 ns
t 2.00 ns: X 0.1426, linear 0.1500, n 1.0261
t 4.00 ns: X 0.2710, linear 0.3000, n 1.0546
t 8.25 ns: X 0.5000, linear 0.6189, n 1.1250
t 20.00 ns: X 0.8750, linear 1.5000, n 1.4427
t 36.00 ns: X 0.9990, linear 2.7000, n 3.9087
fitted n, X from 0.05 to 0.50: 1.0449
atomic layer 0.3 nm: t 0.60 ns, X 0.0443
simulated front, vt/R 0.1: X 0.2700, formula 0.2710
simulated front, vt/R 0.2: X 0.4877, formula 0.4880
simulated front, vt/R 0.5: X 0.8749, formula 0.8750
simulated front n, vt/R 0.1 to 0.2: 1.088; formula 1.083
simulated needles, all nuclei at start: n 1.008
simulated needles, steady nucleation: n 1.994
largest X(sphere)-X(needles), equal slopes: 0.1014 at 23.31 ns
surface seeds 0.01 per nm2: crossover depth 5.64 nm
  depth 0.5 nm: n 2.985
  depth 2.0 nm: n 2.890
  depth 5.0 nm: n 2.635
surface seeds 1.00 per nm2: crossover depth 0.56 nm
  depth 0.5 nm: n 2.472
  depth 2.0 nm: n 1.144
  depth 5.0 nm: n 1.171
melting T 900 K; latent heat 7.0e+08 J/m3
interface energy 0.06 J/m2; barrier 0.50 eV
atomic volume 0.030 nm3; conductivity 0.50 W/(m K)
heat capacity 1.3e+06 J/(m3 K)
driving energy 1.556e+08 J/m3; curvature term at rim 6.00e+06 J/m3
Young modulus 30 GPa; Poisson ratio 0.25; misfit 0.020
strain energy 1.60e+07 J/m3
steady warming at rim, speed v: 14.0 K; diffusion time 1.04 ns
rim colder than centre by 30 K
curvature: rim speed/v 1.030, end 36.12 ns, fit n 1.046, early n 1.0002
steady latent heating: rim speed/v 1.103, end 38.10 ns, fit n 1.041, early n 1.0002
cold rim: rim speed/v 0.793, end 43.16 ns, fit n 1.065, early n 1.0003
misfit strain: rim speed/v 0.918, end 43.57 ns, fit n 1.045, early n 1.0002
all four, steady heating: rim speed/v 0.834, end 39.92 ns, fit n 1.061, early n 1.0003
bulk nucleation 1e+29 per m3 s: 0.0335 nuclei expected
bulk rate giving one nucleus: 2.98e+30 per m3 s
every check passed
```
